# The 6j symbol as a contraction of four 3j symbols, and its tetrahedral symmetry

## Conventions and statement

Write $[j]=2j+1$. Clebsch–Gordan coefficients are real (Condon–Shortley), and

$$\langle a\alpha\, b\beta|c\gamma\rangle=(-1)^{a-b+\gamma}\sqrt{[c]}\begin{pmatrix}a&b&c\\ \alpha&\beta&-\gamma\end{pmatrix}.$$

A 3j symbol is unchanged by cyclic column permutations. It gains $(-1)^{a+b+c}$ under an odd permutation, and the same factor when all three projections change sign.

The triads $(j_1j_2j_3)$, $(j_1j_5j_6)$, $(j_4j_2j_6)$, $(j_4j_5j_3)$ each satisfy the triangle condition and have an integer sum. The 6j symbol is defined by the recoupling coefficient

$$R\equiv\langle (j_1j_2)j_3,j_4;j_5m_5|j_1,(j_2j_4)j_6;j_5m_5\rangle=(-1)^{j_1+j_2+j_4+j_5}\sqrt{[j_3][j_6]}\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}.$$

**Result.** With the sum over all six projections,

$$\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}=\sum(-1)^{\sum_k(j_k-m_k)}\begin{pmatrix}j_1&j_2&j_3\\-m_1&-m_2&-m_3\end{pmatrix}\begin{pmatrix}j_1&j_5&j_6\\m_1&-m_5&m_6\end{pmatrix}\begin{pmatrix}j_4&j_2&j_6\\m_4&m_2&-m_6\end{pmatrix}\begin{pmatrix}j_4&j_5&j_3\\-m_4&m_5&m_3\end{pmatrix}.$$

The symbol is invariant, with no phase, under column permutations and under upper–lower exchange in any two columns. The exchanges and the identity form a group of 4 operations, which column permutations map into itself. With the 6 permutations this gives $4\cdot 6=24$ operations. They permute the four triads as the symmetries of a tetrahedron permute its faces.

## Route A: overlap of coupled states

**1. Expand.** The overlap is

$$R=\sum_{m_1m_2m_3m_4m_6}\langle j_1m_1j_2m_2|j_3m_3\rangle\langle j_3m_3j_4m_4|j_5m_5\rangle\langle j_2m_2j_4m_4|j_6m_6\rangle\langle j_1m_1j_6m_6|j_5m_5\rangle .$$

By rotational invariance $R$ does not depend on $m_5$. Sum over $m_5$ and divide by $[j_5]$.

**2. Insert 3j symbols.** The roots give $[j_5]\sqrt{[j_3][j_6]}$, and $[j_5]$ cancels:

$$\frac{R}{\sqrt{[j_3][j_6]}}=\sum(-1)^{2j_1+j_3-2j_4-j_6+m_3+m_6+2m_5}\begin{pmatrix}j_1&j_2&j_3\\m_1&m_2&-m_3\end{pmatrix}\begin{pmatrix}j_3&j_4&j_5\\m_3&m_4&-m_5\end{pmatrix}\begin{pmatrix}j_2&j_4&j_6\\m_2&m_4&-m_6\end{pmatrix}\begin{pmatrix}j_1&j_6&j_5\\m_1&m_6&-m_5\end{pmatrix}.$$

**3. Bring to the stated form.**

- Reverse the projections in the first two symbols: factor $(-1)^{(j_1+j_2+j_3)+(j_3+j_4+j_5)}$.
- Rename $m_3\to-m_3$.
- Permute the second symbol cyclically: no factor.
- Exchange two columns in the third and in the fourth: factor $(-1)^{(j_2+j_4+j_6)+(j_1+j_5+j_6)}$.

The four symbols are now those of the result. Including the phase in the definition of the 6j symbol, the exponent is

$$E=5j_1+3j_2+3j_3+j_4+3j_5+j_6-m_3+m_6+2m_5 .$$

**4. Compare phases.** The selection rules $m_2+m_4=m_6$ and $m_1=m_5-m_6$ give

$$E-\sum_k(j_k-m_k)=4j_1+2(j_2+j_3+j_5)+4m_5+2m_6 .$$

Here $4j_1$ and $4m_5$ are even. Modulo 2, $2m_6\equiv2j_6$ and $2j_2+2j_3\equiv2j_1$. The rest is $2(j_1+j_5+j_6)$, which is even. The contraction formula follows.

**5. Symmetry by relabelling.** Each $m_k$ travels with its $j_k$.

- *Cyclic column permutation.* The same four 3j symbols return, cyclically permuted. There is no phase.
- *Exchange of columns 1 and 2.* Replace $m_4,m_5,m_6$ by their negatives. Each 3j symbol returns with an odd permutation. Since each $j_k$ lies in two triads, these permutations give $(-1)^{2\sum_kj_k}$. The sign changes in the weight give $(-1)^{2(j_4+j_5+j_6)}$. The product is $(-1)^{2(j_1+j_2+j_3)}=1$.
- *Upper–lower exchange in columns 1 and 2.* Replace $m_2,m_3,m_5,m_6$ by their negatives. The original 3j symbols return without permutation. The weight gives $(-1)^{2(j_2+j_3+j_5+j_6)}=(-1)^{4j_1}=1$.

These operations generate all 24.

## Route B: trace of tensor operators

**1. Unit operators.** Let $W^k_q(a,b)$ map the space of $b$ to that of $a$, with

$$\langle a\alpha|W^k_q(a,b)|b\beta\rangle=(-1)^{a+\alpha}\begin{pmatrix}a&k&b\\-\alpha&q&\beta\end{pmatrix}=\frac{(-1)^{a+b-k}}{\sqrt{[a]}}\langle kq\,b\beta|a\alpha\rangle .$$

Orthonormality of the coefficients gives

$$\sum_{q\beta}\langle kq\,b\beta|a\alpha\rangle W^k_q(a,b)|b\beta\rangle=\frac{(-1)^{a+b-k}}{\sqrt{[a]}}|a\alpha\rangle,$$

and coupling to any other angular momentum gives zero.

**2. Product of two operators.** Take $A=W^{j_1}(j_5,j_6)$ and $B=W^{j_2}(j_6,j_4)$. By the Wigner–Eckart theorem,

$$\sum_{m_1m_2}\langle j_1m_1j_2m_2|j_3m_3\rangle A_{m_1}B_{m_2}=\rho\,W^{j_3}_{m_3}(j_5,j_4).$$

Apply this to $|j_4m_4\rangle$ and couple to $j_5$. The right side gives $\rho(-1)^{j_5+j_4-j_3}[j_5]^{-1/2}|j_5m_5\rangle$. On the left, recouple $(j_1j_2)j_3,j_4$ into $j_1,(j_2j_4)J$. By step 1 the term $J=j_6$ survives, and two uses of step 1 give

$$R\,\frac{(-1)^{j_6+j_4-j_2}}{\sqrt{[j_6]}}\,\frac{(-1)^{j_5+j_6-j_1}}{\sqrt{[j_5]}}|j_5m_5\rangle .$$

Equating the two sides and inserting the definition of the 6j symbol,

$$\rho=(-1)^{2j_6+j_3+j_4+j_5}\sqrt{[j_3]}\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}.$$

**3. Close the trace.** Define

$$T=\sum_{m_1m_2m_3}\begin{pmatrix}j_1&j_2&j_3\\m_1&m_2&m_3\end{pmatrix}\mathrm{Tr}\left[W^{j_1}_{m_1}(j_5,j_6)W^{j_2}_{m_2}(j_6,j_4)W^{j_3}_{m_3}(j_4,j_5)\right].$$

The 3j symbol equals $(-1)^{j_1-j_2-m_3}[j_3]^{-1/2}\langle j_1m_1j_2m_2|j_3,-m_3\rangle$, so step 2 applies. By 3j orthogonality,

$$\mathrm{Tr}\left[W^{j_3}_{-m_3}(j_5,j_4)W^{j_3}_{m_3}(j_4,j_5)\right]=\frac{(-1)^{j_4-j_5+m_3}}{[j_3]} .$$

The sum over $m_3$ has $[j_3]$ equal terms. Hence $T=(-1)^{j_1-j_2+j_4-j_5}\rho/\sqrt{[j_3]}$. Since $2j_4+2j_6\equiv2j_2$ modulo 2,

$$\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}=(-1)^{j_1+j_2+j_3}\,T .$$

**4. Components.** Write out the trace. The prefactor reverses the projections in the symbol $(j_1j_2j_3)$. Odd permutations of the other three symbols give $(-1)^{j_1+j_2+j_3+2(j_4+j_5+j_6)}$. With the operator phases, the exponent is

$$j_1+j_2+j_3+3(j_4+j_5+j_6)+m_4+m_5+m_6 .$$

Because $m_1+m_2+m_3=0$, it differs from $\sum_k(j_k-m_k)$ by $2\sum_{k=4}^{6}(j_k+m_k)$, which is even. This is the contraction formula.

**5. Column permutations.** Cyclicity of the trace and of the 3j symbol gives the cyclic ones. For an odd one, let $(U_a)_{\alpha\alpha'}=(-1)^{a-\alpha}\delta_{\alpha',-\alpha}$. Then

$$W^k_q(a,b)^{\mathsf T}=(-1)^{a+b+k+2a}\,U_bW^k_q(b,a)U_a^{-1}.$$

Transpose the product inside the trace. The matrices $U$ cancel, the order reverses, and the total phase is $(-1)^{j_1+j_2+j_3}$. The odd permutation of $(j_1j_2j_3)$ supplies the same phase. Hence $T$ is unchanged when columns 1 and 2 are exchanged.

**6. Upper–lower exchange.** Reverse the order in every coupling. Both states in $R$ gain $(-1)^{j_1+j_2+j_4-j_5}$, and these phases cancel. Since $R$ is real,

$$R=\langle(j_4j_2)j_6,j_1;j_5m_5|j_4,(j_2j_1)j_3;j_5m_5\rangle .$$

The phase and root in the definition of the 6j symbol are the same on both sides, so

$$\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}=\begin{Bmatrix}j_4&j_2&j_6\\j_1&j_5&j_3\end{Bmatrix}.$$

This exchanges upper and lower entries in columns 1 and 3. Column permutations carry it to the other pairs and complete the 24 operations.

## Evaluation for Ti²⁺ 3d²

Consider the singlet term ¹D. Its orbital state $|(dd)2M\rangle$ is symmetric, since exchange gives $(-1)^{2+2-2}=1$. The quadrupole part of the electron repulsion contains $C^2(1)\cdot C^2(2)=\sum_q(-1)^qC^2_q(1)C^2_{-q}(2)$, where $C^2_q=\sqrt{4\pi/5}\,Y_{2q}$.

Within the d shell, $C^2_q=c\,W^2_q(2,2)$. The element between $m=0$ states fixes $c$:

$$c\begin{pmatrix}2&2&2\\0&0&0\end{pmatrix}=\frac52\int_{-1}^{1}P_2(x)^3\,dx .$$

Let electron 1 go from $\beta$ to $\alpha$ and electron 2 from $\delta$ to $\gamma$. Average the expectation value over $M$ and set

$$(m_1,\dots,m_6)=(-\alpha,-\gamma,M,\delta,-\beta,q).$$

Each 3j symbol has $j$-sum 6, so permutations and sign reversals cost nothing. The phase is $(-1)^{q+\alpha+\gamma}=(-1)^{q+M}$, which equals the weight in the contraction because $\beta+\delta=M$. Therefore

$$\langle C^2(1)\cdot C^2(2)\rangle_{{}^1D}=c^2\begin{Bmatrix}2&2&2\\2&2&2\end{Bmatrix}.$$

The contraction gives −0.04286 for the 6j symbol, and $c^2$ is 1.429. The expectation value is −0.06122. It multiplies $e^2F^2/(4\pi\varepsilon_0)$, with

$$F^2=\int_0^\infty\!\!\int_0^\infty\frac{r_<^2}{r_>^3}\,R_{3d}(r_1)^2R_{3d}(r_2)^2\,r_1^2r_2^2\,dr_1dr_2>0 .$$

The quadrupole contribution to the ¹D energy is therefore negative.

All 24 operations map this symbol to itself. Six different arguments make the symmetry visible. Every $m_5$ contributes equally to the sum (Route A, steps 1–4), so each value is $[j_5]$ times the part with $m_5=j_5$:

| Symbol | Value of the four-3j sum |
|---|---|
| $\{1\ \tfrac32\ \tfrac12;\ \tfrac52\ 2\ 3\}$ | −0.1491 |
| columns 1 and 2 exchanged: $\{\tfrac32\ 1\ \tfrac12;\ 2\ \tfrac52\ 3\}$ | −0.1491 |
| upper–lower exchange in columns 1 and 3: $\{\tfrac52\ \tfrac32\ 3;\ 1\ 2\ \tfrac12\}$ | −0.1491 |

## What each route assumes

**Both routes** take the recoupling coefficient as the definition of the 6j symbol, the Condon–Shortley phases, the 3j symmetries and four admissible triads.

**Route A** adds that the overlap of two coupled states does not depend on $m_5$. Its symmetry proof relabels the finished sum.

**Route B** adds completeness of the states $|j_1,(j_2j_4)J;j_5m_5\rangle$, orthogonality of the coupling coefficients and the Wigner–Eckart theorem. Its symmetry proof uses cyclicity and transposition of a trace, the exchange phase of a coupled pair and the reality of $R$. It does not relabel the four-3j sum.